# Oscillator strength of the 1 → 2 transition in an infinite well: test program

```python
"""
Oscillator strength of the 1 -> 2 transition in an infinite square well.

Result under test: f_12 = 2 m (E_2 - E_1) |<1|x|2>|^2 = 256 / (27 pi^2),
independent of the well width L and of the particle mass m.
Atomic units are used inside the program (hbar = electron mass = 1):
  L    well width, walls at x = 0 and x = L
  m    particle mass in electron masses, the same in H and in f
  E_n  energy of level n;  x_1n = <1|x|n>;  f_1n = strength from 1 to n
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10


def level_energy(n, width, mass):
    return n**2 * np.pi**2 / (2 * mass * width**2)


def dipole_formula(n, width):
    """Closed form of <1|x|n> for n > 1."""
    if n % 2 == 1:
        return 0.0
    return -8 * n * width / (np.pi**2 * (n**2 - 1)**2)


def strength_formula(n):
    """Closed form of f_1n for even n."""
    return 64 * n**2 / (np.pi**2 * (n**2 - 1)**3)


def psi(n, x, width):
    return np.sqrt(2 / width) * np.sin(n * np.pi * x / width)


def dpsi(n, x, width):
    k = n * np.pi / width
    return np.sqrt(2 / width) * k * np.cos(k * x)


def grid_solution(width, mass, points=2000, levels=6):
    """Energies and |<1|x|n>| from a finite-difference Hamiltonian."""
    h = width / (points + 1)
    x = h * np.arange(1, points + 1)
    diagonal = np.full(points, 1 / (mass * h**2))
    off_diagonal = np.full(points - 1, -1 / (2 * mass * h**2))
    energies, vectors = eigh_tridiagonal(
        diagonal, off_diagonal, select="i", select_range=(0, levels - 1))
    dipoles = np.abs(vectors.T @ (x * vectors[:, 0]))
    return energies, dipoles


f12_exact = 256 / (27 * np.pi**2)

# Diagonalization of two different wells. Both grids have the same number of
# points, so the two matrices differ only by a constant factor and their f_12
# agree automatically; the test is the agreement with the exact value.
# The grid error is of order 1e-6 in f_12
# and up to about 1e-5 (relative) in the energy of level 6.
wells = [(100.0, 0.1), (50.0, 0.3)]   # width in angstrom, mass
grid_strengths = []
for width_angstrom, mass in wells:
    width = width_angstrom / BOHR_ANGSTROM
    energies, dipoles = grid_solution(width, mass)
    strengths = 2 * mass * (energies - energies[0]) * dipoles**2
    grid_strengths.append(strengths)
    for n in range(1, 7):
        assert abs(energies[n - 1] / level_energy(n, width, mass) - 1) < 2e-5
    for n in range(2, 7):
        assert abs(dipoles[n - 1] - abs(dipole_formula(n, width))) < 1e-6 * width
        expected = strength_formula(n) if n % 2 == 0 else 0.0
        assert abs(strengths[n - 1] - expected) < 5e-6
    assert abs(strengths[1] - f12_exact) < 5e-6

# Worked example
L_angstrom, m = wells[0]
L = L_angstrom / BOHR_ANGSTROM
E1, E2 = level_energy(1, L, m), level_energy(2, L, m)
gap = E2 - E1

# Dipole elements by quadrature, including their signs
for n in range(2, 7):
    x1n = quad(lambda x: psi(1, x, L) * x * psi(n, x, L), 0, L,
               epsabs=1e-11, epsrel=1e-11)[0]
    assert abs(x1n - dipole_formula(n, L)) < 1e-8 * L
x12 = quad(lambda x: psi(1, x, L) * x * psi(2, x, L), 0, L)[0]
assert abs(x12 + 16 * L / (9 * np.pi**2)) < 1e-8 * L

# Elementary integrals used for x_12
integral_k1 = quad(lambda u: u * np.cos(u), 0, np.pi)[0]
integral_k3 = quad(lambda u: u * np.cos(3 * u), 0, np.pi)[0]
assert abs(integral_k1 + 2) < 1e-10
assert abs(integral_k3 + 2 / 9) < 1e-10

# A shift of the origin leaves the dipole element unchanged
x12_shifted = quad(lambda x: psi(1, x, L) * (x - 0.37 * L) * psi(2, x, L),
                   0, L)[0]
assert abs(x12_shifted - x12) < 1e-8 * L

# Derivative form of the oscillator strength
d12 = quad(lambda x: psi(1, x, L) * dpsi(2, x, L), 0, L)[0]
assert abs(d12 * L + 8 / 3) < 1e-8
assert abs(d12 - m * gap * x12) < 1e-8 / L
f12_derivative = 2 * d12**2 / (m * gap)
assert abs(f12_derivative - f12_exact) < 1e-8

# Sum rule: operator identity, resulting integral, and the infinite sum
xs, Ls, ms = sp.symbols("x L m", positive=True)
ground = sp.sqrt(2 / Ls) * sp.sin(sp.pi * xs / Ls)
E1_symbolic = sp.pi**2 / (2 * ms * Ls**2)
phi = xs * ground
identity = (-sp.diff(phi, xs, 2) / (2 * ms) - E1_symbolic * phi
            + sp.diff(ground, xs) / ms)
assert sp.simplify(identity) == 0
sum_integral = quad(lambda x: -2 * x * psi(1, x, L) * dpsi(1, x, L), 0, L)[0]
assert abs(sum_integral - 1) < 1e-9
total = mp.nsum(lambda k: 64 * (2 * k)**2
                / (mp.pi**2 * ((2 * k)**2 - 1)**3), [1, mp.inf])
assert abs(total - 1) < 1e-9

# Strength of the worked example from its own gap and dipole length
f12 = 2 * m * gap * x12**2
assert abs(f12 - f12_exact) < 1e-8
f12_free_mass = 2 * gap * x12**2
kinetic_constant = HARTREE_EV * BOHR_ANGSTROM**2 / (2 * m)
gap_ev = gap * HARTREE_EV
x12_angstrom = x12 * BOHR_ANGSTROM
assert abs(gap_ev * x12_angstrom**2 / kinetic_constant - f12_exact) < 1e-8

print("WORKED EXAMPLE (model well)")
print(f"well width L                      = {L_angstrom:.1f} angstrom")
print(f"mass m                            = {m:.2f} electron masses")
print(f"hbar^2/(2m)                       = {kinetic_constant:.4f} eV angstrom^2")
print(f"E_1                               = {E1 * HARTREE_EV:.5f} eV")
print(f"E_2                               = {E2 * HARTREE_EV:.5f} eV")
print(f"gap E_2 - E_1                     = {gap_ev:.5f} eV")
print(f"gap E_2 - E_1                     = {gap:.6f} hartree")
print(f"x_12                              = {x12_angstrom:.4f} angstrom")
print(f"x_12                              = {x12:.4f} bohr")
print(f"|x_12|/L                          = {abs(x12) / L:.6f} (no unit)")
print(f"|x_12|^2                          = {x12_angstrom**2:.3f} angstrom^2")
print(f"f_12 from gap and x_12            = {f12:.6f} (no unit)")
print(f"f_12 with free mass in prefactor  = {f12_free_mass:.5f} (no unit)")
print("EXACT VALUE AND OTHER ROUTES (no unit)")
print(f"256/(27 pi^2)                     = {f12_exact:.6f}")
print(f"f_12 from derivative element      = {f12_derivative:.6f}")
for (width_angstrom, mass), strengths in zip(wells, grid_strengths):
    print(f"f_12 on grid, L = {width_angstrom:.0f} angstrom, m = {mass:.1f}"
          f" : {strengths[1]:.6f}")
print("SHARES OF THE SUM RULE (no unit)")
partial = 0.0
for n in (2, 4, 6):
    partial += strength_formula(n)
    print(f"f_1{n} = {strength_formula(n):.6f}, sum up to n = {n}: {partial:.6f}")
print(f"sum over all even n               = {float(total):.6f}")
print(f"share left for n > 2              = {1 - f12_exact:.6f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
WORKED EXAMPLE (model well)
well width L                      = 100.0 angstrom
mass m                            = 0.10 electron masses
hbar^2/(2m)                       = 38.0998 eV angstrom^2
E_1                               = 0.03760 eV
E_2                               = 0.15041 eV
gap E_2 - E_1                     = 0.11281 eV
gap E_2 - E_1                     = 0.004146 hartree
x_12                              = -18.0127 angstrom
x_12                              = -34.0390 bohr
|x_12|/L                          = 0.180127 (no unit)
|x_12|^2                          = 324.456 angstrom^2
f_12 from gap and x_12            = 0.960675 (no unit)
f_12 with free mass in prefactor  = 9.60675 (no unit)
EXACT VALUE AND OTHER ROUTES (no unit)
256/(27 pi^2)                     = 0.960675
f_12 from derivative element      = 0.960675
f_12 on grid, L = 100 angstrom, m = 0.1 : 0.960674
f_12 on grid, L = 50 angstrom, m = 0.3 : 0.960674
SHARES OF THE SUM RULE (no unit)
f_12 = 0.960675, sum up to n = 2: 0.960675
f_14 = 0.030742, sum up to n = 4: 0.991417
f_16 = 0.005445, sum up to n = 6: 0.996861
sum over all even n               = 1.000000
share left for n > 2              = 0.039325
ALL CHECKS PASSED
```
